# Hubbard U Depends on How the Electrons Are Counted: a numerical check

```python
"""
Result under test: the linear-response Hubbard U = 1/chi0 - 1/chi depends on
the operator that counts electrons. If that operator is w times a full orbital
projector, both responses scale as w**2 and U scales as 1/w**2.
For several sites: U'_IJ = U_IJ / (w_I w_J).

Symbols: chi  = d(occupation)/d(potential strength), self-consistent
         chi0 = the same with the interaction potential frozen
         lam  = norm of the d radial function inside a sphere of radius R
         K    = charge interaction kernel (eV), q = spin-summed occupations
Model: two electrons in closed-shell mean field; energies in eV, lengths in pm.
Radial relaxation is tested with a second, orthogonal radial d function.
"""
import numpy as np
from math import exp, factorial, sqrt
from scipy.constants import e as elementary_charge
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import gammainc

KAPPA = 0.05          # decay constant of the d radial function, 1/pm
STEP = 1.0e-3         # potential strength in finite differences, eV


def u_first(r):
    x = 2 * KAPPA * r
    return sqrt(2 * KAPPA / factorial(6)) * x**3 * np.exp(-x / 2)


def u_second(r):
    x = 2 * KAPPA * r
    return sqrt(2 * KAPPA / factorial(7)) * x**3 * (7 - x) * np.exp(-x / 2)


def sphere_overlap(f, g, radius):
    return quad(lambda r: f(r) * g(r), 0, radius, epsabs=1e-12, limit=200)[0]


def density(hamiltonian):
    vectors = np.linalg.eigh(hamiltonian)[1]
    return 2 * np.outer(vectors[:, 0], vectors[:, 0])


def solve(h, K, q_ref, added=0.0):
    """Self-consistent Hamiltonian and density matrix."""
    q = q_ref.copy()
    for _ in range(5000):
        H = h + added + np.diag(K @ (q - q_ref))
        D = density(H)
        change = np.diag(D) - q
        if np.max(np.abs(change)) < 1e-13:
            return H, D
        q = q + 0.15 * change
    raise RuntimeError("self-consistency not reached")


def responses(h, K, q_ref, push, read=None):
    """chi0, chi and U by central differences."""
    read = push if read is None else read
    H0 = solve(h, K, q_ref)[0]
    size = len(push)
    chi0, chi = np.zeros((size, size)), np.zeros((size, size))
    for j, operator in enumerate(push):
        v = STEP * operator
        d_frozen = density(H0 + v) - density(H0 - v)
        d_full = solve(h, K, q_ref, v)[1] - solve(h, K, q_ref, -v)[1]
        for i, counter in enumerate(read):
            chi0[i, j] = np.sum(d_frozen * counter) / (2 * STEP)
            chi[i, j] = np.sum(d_full * counter) / (2 * STEP)
    return chi0, chi, np.linalg.inv(chi0) - np.linalg.inv(chi)


def close(a, b, rtol=1e-4):
    return np.allclose(a, b, rtol=rtol, atol=1e-7)


# Radial functions: orthonormality and closed forms for the sphere integrals
assert close(sphere_overlap(u_first, u_first, 1000), 1)
assert close(sphere_overlap(u_second, u_second, 1000), 1)
assert abs(sphere_overlap(u_first, u_second, 1000)) < 1e-8
R = 100.0
lam = sphere_overlap(u_first, u_first, R)
assert close(lam, gammainc(7, 2 * KAPPA * R), 1e-8)

# One metal orbital d and one ligand orbital p
level_d, hop = 1.0, 1.5
K_dd, K_pp, K_dp = 8.0, 5.0, 2.0
h1 = np.array([[level_d, -hop], [-hop, 0.0]])
K1 = np.array([[K_dd, K_dp], [K_dp, K_pp]])
ref1 = np.array([1.0, 1.0])
full = np.diag([1.0, 0.0])
q_d = solve(h1, K1, ref1)[1][0, 0]
chi0_f, chi_f, U_f = [m[0, 0] for m in responses(h1, K1, ref1, [full])]
chi0_s, chi_s, U_s = [m[0, 0] for m in responses(h1, K1, ref1, [lam * full])]
U_kernel = K_dd + K_pp - 2 * K_dp
lam_closed = gammainc(7, 2 * KAPPA * R)
assert close(U_f, U_kernel)
assert close([chi0_s / chi0_f, chi_s / chi_f], lam_closed**2)
assert close(U_s, U_kernel / lam_closed**2)

# Other conventions: count only rescaled; truncated orbital with and without norm
U_read = responses(h1, K1, ref1, [full], [lam * full])[2][0, 0]
assert close(U_read, U_kernel / lam_closed)
overlap_raw = sphere_overlap(u_first, u_first, R)
overlap_unit = overlap_raw / sqrt(sphere_overlap(u_first, u_first, R))
U_raw = responses(h1, K1, ref1, [overlap_raw**2 * full])[2][0, 0]
U_unit = responses(h1, K1, ref1, [overlap_unit**2 * full])[2][0, 0]
assert close(U_raw, U_kernel / lam_closed**4)
assert close(U_unit, U_kernel / lam_closed**2)

# Surroundings: ligand kernel changes U; with a single ligand orbital,
# hopping changes chi but not U
K_soft = K1.copy()
K_soft[1, 1] = 4.0
U_soft = responses(h1, K_soft, ref1, [full])[2][0, 0]
hop_weak = 1.0
h_weak = np.array([[level_d, -hop_weak], [-hop_weak, 0.0]])
chi0_w, chi_w, U_w = [m[0, 0] for m in responses(h_weak, K1, ref1, [full])]
assert close(U_soft, K_dd + K_soft[1, 1] - 2 * K_dp)
assert close(U_w, U_f) and abs(chi0_w / chi0_f - 1) > 0.05

# Two unequal metal sites A, B and a ligand, with different sphere radii
h2 = np.array([[0.5, 0.0, -1.5], [0.0, 1.5, -1.2], [-1.5, -1.2, 0.0]])
K2 = np.array([[8.0, 1.5, 2.0], [1.5, 6.0, 2.0], [2.0, 2.0, 5.0]])
ref2 = np.array([0.6, 0.4, 1.0])
R_B = 120.0
lam_B = sphere_overlap(u_first, u_first, R_B)
site_A, site_B = np.diag([1.0, 0, 0]), np.diag([0, 1.0, 0])
U2_full = responses(h2, K2, ref2, [site_A, site_B])[2]
U2_sphere = responses(h2, K2, ref2, [lam * site_A, lam_B * site_B])[2]
U2_kernel = K2[:2, :2] - K2[:2, 2:] - K2[2:, :2] + K2[2, 2]
norms = gammainc(7, 2 * KAPPA * np.array([R, R_B]))
assert close(U2_full, U2_kernel)
assert close(U2_sphere, U2_kernel / np.outer(norms, norms))

# Radial relaxation: orbitals d, d', p; sphere operator mixes d and d'
level_second = 20.0
h3 = np.array([[level_d, 0, -hop], [0, level_second, 0], [-hop, 0, 0.0]])
K3 = np.array([[K_dd, K_dd, K_dp], [K_dd, K_dd, K_dp], [K_dp, K_dp, K_pp]])
ref3 = np.array([1.0, 0.0, 1.0])
H3, D3 = solve(h3, K3, ref3)
gap = H3[1, 1] - np.linalg.eigvalsh(H3)[0]
detuning = H3[0, 0] - H3[2, 2]
c_metal = -4 * hop**2 / (detuning**2 + 4 * hop**2) ** 1.5
assert close(c_metal, chi0_f)
table = []
for radius in (80.0, 100.0, 120.0, 150.0):
    a = sphere_overlap(u_first, u_first, radius)
    s = sphere_overlap(u_first, u_second, radius)
    b = sphere_overlap(u_second, u_second, radius)
    operator = np.array([[a, s, 0], [s, b, 0], [0, 0, 0.0]])
    U_relaxed = responses(h3, K3, ref3, [operator])[2][0, 0]
    X = 2 * KAPPA * radius
    s_closed = X**7 * exp(-X) / sqrt(factorial(6) * factorial(7))
    assert close(s, s_closed, 1e-6)
    norm = gammainc(7, X)
    eta = -2 * D3[0, 0] * s_closed**2 / gap / (norm**2 * c_metal)
    U_rigid = U_kernel / norm**2
    predicted = U_rigid / ((1 + eta) * (1 + eta - U_kernel * c_metal * eta))
    assert close(U_relaxed, predicted)
    assert U_relaxed < U_rigid
    table.append((radius, a, s, eta, U_rigid, U_relaxed))
assert abs(table[1][5] / table[1][4] - 1) > 1e-3


# The +U energy: direct minimization over the d occupation, with equal
# occupations of both spins (spin polarization could lower the energy further)
def plus_u(q, U, w):
    n = q / 2
    return 2 * (U / 2) * w * n * (1 - w * n)


def best_occupation(U, w):
    def energy(q):
        return (level_d * q + 0.5 * U_kernel * (q - 1) ** 2
                - 2 * hop * sqrt(q * (2 - q)) + plus_u(q, U, w))
    return minimize_scalar(energy, bounds=(1e-6, 2 - 1e-6), method="bounded",
                           options={"xatol": 1e-10}).x


def scf_plus_u(U, shift):
    """Full-orbital +U potential U(1/2 - q/2) and an extra d level shift."""
    h, K = h1.copy(), K1.copy()
    h[0, 0] += U / 2 - U * ref1[0] / 2 + shift
    K[0, 0] -= U / 2
    return solve(h, K, ref1)[1][0, 0]


q_none = best_occupation(0.0, 1.0)
q_full = best_occupation(U_f, 1.0)
q_same = best_occupation(U_f, lam)
q_conv = best_occupation(U_s, lam)
level_shift = U_f * (1 / lam - 1) / 2
filled_penalty = plus_u(2.0, U_s, lam) / 2
assert abs(q_none - q_d) < 1e-5
assert abs(q_full - scf_plus_u(U_f, 0.0)) < 1e-5
assert abs(q_conv - scf_plus_u(U_f, level_shift)) < 1e-5
assert abs(q_conv - q_full) > 1e-3
assert close(filled_penalty, level_shift)

print(f"decay constant kappa = {KAPPA:.3f} 1/pm")
print(f"d level, hopping = {level_d:.2f}, {hop:.2f} eV; p level = 0 eV")
print(f"K_dd, K_pp, K_dp = {K_dd:.1f}, {K_pp:.1f}, {K_dp:.1f} eV")
print(f"reference occupations d, p = {ref1[0]:.1f}, {ref1[1]:.1f}")
print(f"sphere radius = {R:.0f} pm, norm lam = {lam:.4f}")
print(f"lam^2 = {lam**2:.4f}, 1/lam^2 = {1/lam**2:.4f}")
print(f"d occupation without +U = {q_d:.4f}")
print(f"full orbital: chi0 = {chi0_f:.5f}, chi = {chi_f:.5f} 1/eV")
print(f"full orbital: 1/chi0 = {1/chi0_f:.4f}, 1/chi = {1/chi_f:.4f} eV")
print(f"full orbital: U = {U_f:.3f} eV = {U_f*elementary_charge:.3e} J")
print(f"sphere: chi0 = {chi0_s:.5f}, chi = {chi_s:.5f} 1/eV")
print(f"sphere: 1/chi0 = {1/chi0_s:.4f}, 1/chi = {1/chi_s:.4f} eV")
print(f"sphere: U = {U_s:.3f} eV = {U_s*elementary_charge:.3e} J")
print(f"only the count rescaled: U = {U_read:.3f} eV")
print(f"truncated orbital, renormalized: U = {U_unit:.3f} eV")
print(f"truncated orbital, not renormalized: U = {U_raw:.3f} eV")
print(f"ligand kernel {K_soft[1,1]:.1f} eV, full orbital: U = {U_soft:.3f} eV")
print(f"hopping {hop_weak:.1f} eV: chi0 = {chi0_w:.5f}, chi = {chi_w:.5f} 1/eV")
print(f"hopping {hop_weak:.1f} eV, full orbital: U = {U_w:.3f} eV")
print("two sites: levels A, B, p =", np.diag(h2), "eV")
print(f"two sites: hopping A-p, B-p = {-h2[0,2]:.1f}, {-h2[1,2]:.1f} eV")
print("two sites: kernel rows A, B, p (eV) =", K2.tolist())
print("two sites: reference occupations A, B, p =", ref2)
print(f"two sites: R_A, R_B = {R:.0f}, {R_B:.0f} pm")
print(f"two sites: lam_A, lam_B = {lam:.4f}, {lam_B:.4f}")
for name, M in (("full", U2_full), ("sphere", U2_sphere)):
    print(f"two sites, {name}: U_AA, U_BB, U_AB = "
          f"{M[0,0]:.3f}, {M[1,1]:.3f}, {M[0,1]:.3f} eV")
print(f"second radial function: bare level = {level_second:.1f} eV")
print(f"second radial function: gap to occupied level = {gap:.3f} eV")
print("R (pm) | lam | s | eta | U rigid rule (eV) | U relaxed (eV)")
for row in table:
    print("{:.0f} | {:.4f} | {:.4f} | {:.4f} | {:.3f} | {:.3f}".format(*row))
print(f"+U, full orbital, U = {U_f:.3f} eV: d occupation = {q_full:.4f}")
print(f"+U, sphere, same U = {U_f:.3f} eV: d occupation = {q_same:.4f}")
print(f"+U, sphere, converted U = {U_s:.3f} eV: d occupation = {q_conv:.4f}")
print(f"level shift left after conversion = {level_shift:.4f} eV")
print(f"penalty of a filled orbital per spin = {filled_penalty:.4f} eV")
print("all assertions hold")
```

Printed output:

```
decay constant kappa = 0.050 1/pm
d level, hopping = 1.00, 1.50 eV; p level = 0 eV
K_dd, K_pp, K_dp = 8.0, 5.0, 2.0 eV
reference occupations d, p = 1.0, 1.0
sphere radius = 100 pm, norm lam = 0.8699
lam^2 = 0.7567, 1/lam^2 = 1.3216
d occupation without +U = 0.9167
full orbital: chi0 = -0.32987, chi = -0.08312 1/eV
full orbital: 1/chi0 = -3.0315, 1/chi = -12.0315 eV
full orbital: U = 9.000 eV = 1.442e-18 J
sphere: chi0 = -0.24960, chi = -0.06289 1/eV
sphere: 1/chi0 = -4.0064, 1/chi = -15.9009 eV
sphere: U = 11.894 eV = 1.906e-18 J
only the count rescaled: U = 10.347 eV
truncated orbital, renormalized: U = 11.894 eV
truncated orbital, not renormalized: U = 15.720 eV
ligand kernel 4.0 eV, full orbital: U = 8.000 eV
hopping 1.0 eV: chi0 = -0.49382, chi = -0.09070 1/eV
hopping 1.0 eV, full orbital: U = 9.000 eV
two sites: levels A, B, p = [0.5 1.5 0. ] eV
two sites: hopping A-p, B-p = 1.5, 1.2 eV
two sites: kernel rows A, B, p (eV) = [[8.0, 1.5, 2.0], [1.5, 6.0, 2.0], [2.0, 2.0, 5.0]]
two sites: reference occupations A, B, p = [0.6 0.4 1. ]
two sites: R_A, R_B = 100, 120 pm
two sites: lam_A, lam_B = 0.8699, 0.9542
two sites, full: U_AA, U_BB, U_AB = 9.000, 7.000, 2.500 eV
two sites, sphere: U_AA, U_BB, U_AB = 11.894, 7.688, 3.012 eV
second radial function: bare level = 20.0 eV
second radial function: gap to occupied level = 20.631 eV
R (pm) | lam | s | eta | U rigid rule (eV) | U relaxed (eV)
80 | 0.6866 | 0.3693 | 0.0779 | 19.090 | 13.526
100 | 0.8699 | 0.2383 | 0.0202 | 11.894 | 10.792
120 | 0.9542 | 0.1156 | 0.0040 | 9.885 | 9.694
150 | 0.9924 | 0.0274 | 0.0002 | 9.139 | 9.130
+U, full orbital, U = 9.000 eV: d occupation = 0.8671
+U, sphere, same U = 9.000 eV: d occupation = 0.8253
+U, sphere, converted U = 11.894 eV: d occupation = 0.7791
level shift left after conversion = 0.6733 eV
penalty of a filled orbital per spin = 0.6733 eV
all assertions hold
```
